# Resistor loss and coenergy in charging antiferroelectric capacitors

## Resistor loss when a nonlinear capacitor is charged

A calculation of the efficiency of a storage capacitor has to assign a loss to the charging resistor. One choice is to write off half of the energy drawn from the source, as for a linear capacitor. The other is to integrate the charge–voltage curve. For an antiferroelectric film the two choices can differ greatly, and the sign of the difference depends on the final voltage. For a source of constant voltage, the loss is the coenergy, the area under charge plotted against voltage.

### The circuit and its energy balance

Let $q$ be the charge on the capacitor and $v(q)$ its voltage. The capacitor is lossless in the following sense: $v$ is a single-valued, continuous function of $q$, with $v(0)=0$. The work done on it then depends on the charge reached and not on the rate of charging. It starts with $q=0$ and is connected at $t=0$, through a resistance $R$, to a source of constant voltage $V_0>0$. The resistance may vary in time, provided that it stays positive and bounded. Leakage and inductance are left out.

With $i=dq/dt$, Kirchhoff's voltage law reads

$$V_0=R\,i+v(q),\qquad \frac{dq}{dt}=\frac{V_0-v(q)}{R}. \tag{1}$$

Let $Q_0$ be the smallest charge at which $v(Q_0)=V_0$. For $0\le q<Q_0$ the numerator in (1) is positive, so the charge grows. It cannot come to rest at a smaller charge, because the current there would still be positive. If $v$ has a finite slope at $Q_0$, the charge cannot pass $Q_0$ either, because the current falls to zero there at least in proportion to the remaining charge. The charge therefore approaches $Q_0$.

Multiply the first equation in (1) by $i$ and integrate over time. Since $i\,dt=dq$,

$$V_0\int_0^{Q_0}dq=\int_0^\infty R\,i^2\,dt+\int_0^{Q_0}v(q)\,dq. \tag{2}$$

The left side is the supplied energy $V_0Q_0$. The first term on the right is the resistor heat $H$, and the second is the stored energy $W$. Hence

$$H=V_0Q_0-W,\qquad W=\int_0^{Q_0}v(q)\,dq. \tag{3}$$

The resistance has dropped out. A larger $R$ lowers the current and lengthens the charging, but each element of charge still falls through the same voltage difference $V_0-v(q)$.

To see that $H$ is the coenergy, use $d(qv)=v\,dq+q\,dv$. Integrated from the empty to the final state, this gives $V_0Q_0=W+\int q\,dv$, since $qv$ vanishes at the start. Comparison with (3) yields

$$H=\int_0^{Q_0}q\,\frac{dv}{dq}\,dq. \tag{4}$$

If $v$ rises monotonically with $q$, the curve can be inverted to $q(v)$, and (4) becomes

$$H=\int_0^{V_0}q(v)\,dv. \tag{5}$$

In a plot of $q$ against $v$, the supplied energy is the rectangle with sides $V_0$ and $Q_0$. The area under the curve is heat, and the area between the curve and the charge axis is stored.

The equality belongs to the constant source as well as to the capacitor. If the same charge is delivered at constant current $I$, with constant $R$, charging takes a time $Q_0/I$ and the heat is

$$H_I=RI^2\,\frac{Q_0}{I}=RIQ_0. \tag{6}$$

This tends to zero as $I\to0$, while the coenergy of the capacitor is unchanged. The loss (3) is thus the price of holding the source at its final voltage from the beginning.

### When the loss is below one half

Define the voltage averaged over charge, $\langle v\rangle=W/Q_0$. Division of (3) by $V_0Q_0$ gives the lost fraction

$$f=\frac{H}{V_0Q_0}=1-\frac{\langle v\rangle}{V_0}. \tag{7}$$

Less than half is lost if and only if $\langle v\rangle>V_0/2$. For a linear capacitor, $v=q/C$, the average is $V_0/2$ and $f=1/2$. A capacitor that takes up most of its charge at high voltage does better, because that charge falls through a small voltage difference in the resistor.

For a uniform film of thickness $d$ and area $A$, put $v=Ed$ and $q=AD$, where $E$ is the field and $D$ the charge per area on the electrode. Then $v\,dq=Ad\,E\,dD$, so every energy above becomes an energy per film volume when $v$ and $q$ are replaced by $E$ and $D$. In atomic units the vacuum permittivity is $1/(4\pi)$, and

$$D(E)=\varepsilon E+P(E),\qquad \varepsilon=\frac{\varepsilon_r}{4\pi}. \tag{8}$$

Here $\varepsilon_r$ describes the linear response and $P$ the switched polarization, taken to rise monotonically from $P(0)=0$. Let $E_0=V_0/d$, $D_0=D(E_0)$ and $P_0=P(E_0)$. By (5), the heat per volume is

$$h=\int_0^{E_0}D\,dE=\tfrac12\varepsilon E_0^2+\int_0^{E_0}P\,dE. \tag{9}$$

Define the mean switching field as the field weighted by the polarization that appears at it:

$$\langle E\rangle_P=\frac{1}{P_0}\int_0^{P_0}E\,dP. \tag{10}$$

Integration by parts turns the last term of (9) into

$$\int_0^{E_0}P\,dE=E_0P_0-\int_0^{P_0}E\,dP=P_0\left(E_0-\langle E\rangle_P\right). \tag{11}$$

Half of the supplied energy density is $\tfrac12E_0D_0=\tfrac12\varepsilon E_0^2+\tfrac12P_0E_0$. Subtract it from (9), with (11) inserted. The linear terms cancel, and

$$h-\tfrac12E_0D_0=-P_0\left(\langle E\rangle_P-\tfrac12E_0\right). \tag{12}$$

Division by $E_0D_0$ gives

$$f=\frac12-\frac{P_0\left(\langle E\rangle_P-E_0/2\right)}{E_0D_0}. \tag{13}$$

The linear response pushes $f$ to neither side of one half; it only dilutes the effect of the polarization through $D_0$. What decides is whether the polarization appears, on average, above half the final field. A film in which it does is called late-polarizing at that final field.

### Sharp switching and its limits

Let the whole polarization $P_s$ appear at one field $E_s$. For $E_0<E_s$ the film is linear and $f=1/2$. For $E_0>E_s$, put $P_0=P_s$ and $\langle E\rangle_P=E_s$ in (13):

$$f=\frac12-\frac{P_s(E_s-E_0/2)}{E_0(\varepsilon E_0+P_s)}. \tag{14}$$

The loss is below half for $E_s<E_0<2E_s$. In this interval the numerator of the second term falls with $E_0$ while its denominator grows, so $f$ rises steadily. The lowest value is approached just above the switching field:

$$f\to\frac12-\frac{P_s/2}{\varepsilon E_s+P_s}=\frac{\varepsilon E_s/2}{\varepsilon E_s+P_s}. \tag{15}$$

The switched charge then enters at the full source voltage and heats the resistor hardly at all. Only the linear charge contributes to (15), and a large $P_s$ makes its share small.

At $E_0=2E_s$ the advantage is gone, and above that field more than half is lost. For $E_0\gg 2E_s$ and $\varepsilon E_0\gg P_s$, the second term of (14) tends to $P_s/(2\varepsilon E_0)$, so $f$ returns to one half from above. The linear charge has then outgrown the switched charge.

A simpler criterion compares $D(E)$ with its chord, the straight line from the origin to $(E_0,D_0)$. If the curve lies below the chord, its area is less than that of the triangle, $\tfrac12E_0D_0$, and $f<1/2$. This is sufficient but not necessary. In the sharp model, for $E_s<E<E_0$,

$$D(E)-\frac{D_0}{E_0}E=\varepsilon E+P_s-\left(\varepsilon+\frac{P_s}{E_0}\right)E=P_s\left(1-\frac{E}{E_0}\right)>0. \tag{16}$$

The curve is above its chord there, yet the loss is below half as long as $E_0<2E_s$.

### A film with a spread of switching fields

A smooth curve that is odd in $E$, as symmetry between the two field directions requires, is

$$P(E)=\frac{P_s}{2}\left[\tanh\frac{E-E_s}{w}+\tanh\frac{E+E_s}{w}\right], \tag{17}$$

where $w$ is the width of the switching range. Since $\int\tanh(x/w)\,dx=w\ln\cosh(x/w)$, and $\cosh$ is even, (9) gives

$$h=\tfrac12\varepsilon E_0^2+\frac{P_sw}{2}\ln\frac{\cosh[(E_0-E_s)/w]\,\cosh[(E_0+E_s)/w]}{\cosh^2(E_s/w)}. \tag{18}$$

For small $w$ and $E_0>E_s$, use $\ln\cosh x\simeq|x|-\ln2$. The terms in $\ln2$ cancel, and the second term becomes $\tfrac12P_s[(E_0-E_s)+(E_0+E_s)-2E_s]=P_s(E_0-E_s)$, the sharp result.

Take a film 10 nm thick with $\varepsilon_r=30$, $P_s=18$ µC/cm², $E_s=2$ MV/cm and $w=0.25$ MV/cm, charged by 3 V. The final field is 3 MV/cm. In these units the permittivity is 2.656 µC/cm² per MV/cm, and the product of 1 µC/cm² and 1 MV/cm is 1 J/cm³. The final charge density is

$$D_0=2.656\times3+17.99=25.96\ \text{µC/cm}^2,$$

so the source supplies $3\times25.96=77.9$ J/cm³. In (18) the linear term is $\tfrac12\times2.656\times3^2=11.95$ J/cm³ and the switching term is 18.00 J/cm³. The heat is their sum, 29.95 J/cm³ ($1.87\times10^{-4}$ eV/Å³). The stored energy is the remaining 47.9 J/cm³ ($2.99\times10^{-4}$ eV/Å³). The lost fraction is $29.95/77.89=0.385$.

Equation (13) shows where the gain comes from. The mean switching field is 2.00 MV/cm, which is 0.50 MV/cm above half the final field. The reduction below one half is $17.99\times0.50/77.89=0.115$.

For contrast, set $E_s=0$ and $w=1$ MV/cm in (17), keeping $\varepsilon_r$, $P_s$ and the final field fixed. The polarization then rises from the start and saturates, and (18) gives a lost fraction of 0.689. Nonlinearity by itself is therefore no advantage.

With the antiferroelectric parameters fixed and the final field varied, (18) divided by $E_0D_0$ gives:

| $E_0$ (MV/cm) | Lost fraction |
|---:|---:|
| 1.0 | 0.499 |
| 2.0 | 0.240 |
| 2.5 | 0.285 |
| 3.0 | 0.385 |
| 3.5 | 0.453 |
| 4.5 | 0.533 |

At 1 MV/cm little polarization has switched and the film is nearly linear. A numerical minimization puts the smallest fraction, 0.224, at 2.13 MV/cm. The sharp limit (15) would give 0.114. The width accounts for the difference, since it is all that separates the two models. It moves the best drive above $E_s$, where even the sharp result (14) gives 0.165. The rest arises because at that drive only 13.2 of the 18 µC/cm² has switched, and it has done so at a mean field of 1.90 MV/cm. The fraction returns to one half at 4.00 MV/cm, which is $2E_s$. The drive of least fractional loss is not the drive of greatest stored energy, because $W$ keeps growing with $E_0$.

### A voltage that does not rise monotonically

Some models of field-induced switching give an S-shaped $v(q)$, with a range of negative slope. Equations (3) and (4) still hold if one uniform charge describes the whole capacitor, but (5) no longer defines a single area. In (4) the falling part of the curve counts negatively. The final charge is still the first root of $v(q)=V_0$, so the source must exceed the local voltage peak if the charge is to pass it.

In dimensionless form, take $v=q-1.8q^3+q^5$. Then (3) gives

$$H=V_0Q_0-\left(\frac{Q_0^2}{2}-0.45\,Q_0^4+\frac{Q_0^6}{6}\right). \tag{19}$$

The first zero of $dv/dq=1-5.4q^2+5q^4$ is at $q=0.487$, where $v=0.3065$. A source of 0.35 clears this peak. The numerical root is $Q_0=1.118$, and the lost fraction is 0.368. A source of 0.28 does not clear it: charging stops at $Q_0=0.355$, with a lost fraction of 0.435. Choosing a larger root for the lower voltage would assign a charge that this circuit does not reach from the empty state.

### Hysteresis and the complete cycle

Suppose now that the film follows $D_\uparrow(E)$ on charging and $D_\downarrow(E)$ on discharging, with $D_\downarrow\ge D_\uparrow$ and both zero at $E=0$. The branches do not depend on rate. If they do not quite meet at $E_0$, the film completes its switching slowly while the source holds it at $E_0$, with negligible voltage across the resistor.

During charging, the derivation of (5) applies to the upward branch. The resistor heat is

$$h_R=\int_0^{E_0}D_\uparrow\,dE. \tag{20}$$

Including the slow completion, the source supplies $E_0D_\downarrow(E_0)$. The source is then removed and the film discharges into a load, which receives

$$w_{\rm rec}=\int_0^{D_\downarrow(E_0)}E\,dD_\downarrow=E_0D_\downarrow(E_0)-\int_0^{E_0}D_\downarrow\,dE. \tag{21}$$

The energy that does not reach the load is therefore the coenergy of the discharging branch, and the part lost in the film is the loop area:

$$h_{\rm tot}=\int_0^{E_0}D_\downarrow\,dE,\qquad h_{\rm film}=\int_0^{E_0}(D_\downarrow-D_\uparrow)\,dE. \tag{22}$$

Equation (13) applies to $h_{\rm tot}$ if the mean field is taken on the discharging branch. For narrow switching, the total loss is below half when the backward switching field $E_b$ exceeds $E_0/2$. The drive must also exceed the forward field $E_f$ to switch the film. Both conditions can be met only if $E_b>E_f/2$.

Use (17) for each branch, with $E_f=2.6$ and $E_b=1.4$ MV/cm in place of $E_s$ and all other parameters unchanged. The source supplies 77.9 J/cm³. The resistor takes 19.2 J/cm³, a share of 0.247, and the film takes 21.5 J/cm³. The load recovers 37.2 J/cm³, and the total lost share is 0.523. The resistor loss alone is well below half, but the complete cycle is not. At this drive $E_b$ would have to exceed 1.50 MV/cm. In the narrow-switching limit, the present fields leave a window of drives from 2.6 to 2.8 MV/cm; with the width used here, 17 to 50% of the polarization is still unswitched on the upward branch in that range, so the branches are far from meeting. A film that does not complete its switching follows a minor loop, and the outcome depends on which regions have switched. If the regions with the lowest forward fields also have the lowest backward fields, the total lost share stays near 0.515 and the window closes.

### Comparison with a real film

The parameters are rough values in the regime of antiferroelectric ZrO₂ films about 10 nm thick; they do not describe a particular sample. Real films break the lossless assumption through hysteresis, which for the fields chosen here moves the lost fraction from 0.385 to 0.523. The drive is 0.75 of a rough breakdown field of 4 MV/cm. The field at which the lossless advantage ends is thus about as high as the breakdown field, and the table row at 4.5 MV/cm describes the model only.

Finite switching time and leakage matter less for a single charging. With an area of 100 µm² and a resistance of 100 kΩ, numerical integration of (1) for the lossless film gives 99% of the final charge after 2.8 µs. A rough film switching time of 0.1 µs is 0.035 of this, so rate-independent switching is a fair approximation at this resistance: a first-order lag of that size moves about 0.8 J/cm³ of the loss from the resistor into the film. At 1 kΩ the same lag moves about half of it. The sum of the two losses is still the coenergy, but the resistor heat is independent of $R$ only while charging is slow compared with switching. A rough leakage current of $10^{-4}$ A/cm² at 3 MV/cm dissipates less than $9\times10^{-4}$ J/cm³ in that time, since the field stays below 3 MV/cm during charging. It would match the coenergy only after a hold of 0.1 s.

An upper bound on heating in one cycle comes from a film that cannot lose heat. With a rough heat capacity of 2.7 J/(cm³ K), the loop loss warms a thermally isolated film by a net 8 K per complete cycle. Switching also exchanges heat reversibly. If $E_s$ rises with temperature $T$, equality of the two states' free energies at $E_s$ gives a released heat $TP_s\,dE_s/dT$. For 300 K and a rough slope of 3 kV/(cm K) this is 16 J/cm³, or 6 K. By the end of switching this raises $E_s$ by 0.018 MV/cm. If that shift applied to the whole polarization, the coenergy would fall by 0.3 J/cm³, about 1% of its value. Since the film warms only as it switches, the average shift, and with it the change in coenergy, is about half as large. The reversible heat is taken back on discharge, but at the end of charging it adds to the forward part of the loop loss; with the equilibrium field midway between $E_f$ and $E_b$, the isolated film peaks near 10 K. A 10 nm film on a substrate is far from isolated on this time scale: heat crosses it in less than a nanosecond, and during the roughly 7 µs that the hysteretic film takes to charge at 100 kΩ the rise stays below 0.01 K on silicon and below 0.1 K on silica. The rise under repeated cycling is set by the repetition rate and the heat sink.
